# Overetch needed to clear a sidewall stringer by vertical etching: verification in Python

```python
"""Overetch needed to remove a sidewall stringer by vertical etching.

Result under test: fractional overetch f = h / t.
t: conformal film thickness (nm); h: height of the vertical step (nm)
R: vertical etch rate on flat film; x: distance from the wall (nm)
f: etch time beyond flat clearing, divided by the flat clearing time
Also tested: width of the ribbon left by too short an overetch, oxide loss,
and the effects of nonuniformity, lateral etching and ion angular spread.
"""
import numpy as np


def film_columns(t, h, x, dz=0.1):
    """Film height in each column, counted from the distance definition."""
    z = np.arange(dz / 2, h + t + 5, dz)
    X, Z = np.meshgrid(x, z, indexing="ij")
    to_wall = np.hypot(X, np.maximum(Z - h, 0.0))
    distance = np.minimum(to_wall, Z)
    return (distance <= t).sum(axis=1) * dz


def ribbon_width(t, h, f):
    """Derived width of the stringer for 0 <= f <= h/t."""
    drop = (1 + f) * t - h
    return t if drop <= 0 else np.sqrt(max(t**2 - drop**2, 0.0))


# Geometry, clearing fraction and ribbon width, for low and high steps.
dx, dz = 0.5, 0.1
for t_test, h_test in [(200.0, 300.0), (200.0, 80.0), (100.0, 300.0)]:
    x = np.arange(dx / 2, t_test + 50, dx)
    columns = film_columns(t_test, h_test, x, dz)
    arc = h_test + np.sqrt(np.maximum(t_test**2 - x**2, 0.0))
    derived = np.where(x < t_test, np.maximum(t_test, arc), t_test)
    assert np.max(np.abs(columns - derived)) < 1.5 * dz
    counted_f = columns.max() / columns[-1] - 1
    assert abs(counted_f - h_test / t_test) < 3 * dz / t_test
    for part in (0.0, 0.3, 0.6, 0.9, 0.98):
        f_part = part * h_test / t_test
        left = columns - (1 + f_part) * t_test > dz / 2
        counted_width = left.sum() * dx
        # tolerance: cell size, magnified where the ribbon is very flat
        assert abs(counted_width - ribbon_width(t_test, h_test, f_part)) < 2.0

# Worked example: round parameters for a polysilicon gate etch.
t, h = 200.0, 300.0
rate_min = 240.0
rate = rate_min / 60
selectivity, gate_oxide = 100.0, 5.0
f_full = h / t
time_flat = t / rate
time_total = (t + h) / rate

# A curved front moved along its normals at R*cos(tilt) must shift down by R*T.
angle = np.linspace(0, np.radians(80), 300)
px, pz = t * np.sin(angle), h + t * np.cos(angle)
steps, step_drop = 300, 0.2
for _ in range(steps):
    tx, tz = np.gradient(px), np.gradient(pz)
    length = np.hypot(tx, tz)
    nx, nz = -tz / length, tx / length
    px, pz = px - nx * nz * step_drop, pz - nz * nz * step_drop
probe = np.linspace(0.1 * t, 0.8 * t, 50)
shifted = h + np.sqrt(t**2 - probe**2) - steps * step_drop
front_error = np.max(np.abs(np.interp(probe, px, pz) - shifted))
assert front_error < 1.0

# Oxide loss on the open floor, followed in time until the wall column clears.
dt = 0.005
wall_left, floor_left, oxide_lost = t + h, t, 0.0
while wall_left > 0:
    wall_left -= rate * dt
    if floor_left > 0:
        floor_left -= rate * dt
    else:
        oxide_lost += rate * dt / selectivity
oxide_formula = h / selectivity
assert abs(oxide_lost - oxide_formula) < 0.002

# Nonuniform film thickness (a) and etch rate (b): slowest and fastest places.
a, b = 0.05, 0.05
f_nonuniform = (1 + a + h / t) / (1 - b) - 1
thick = t * np.linspace(1 - a, 1 + a, 21)[:, None]
speed = rate * np.linspace(1 - b, 1 + b, 21)[None, :]
slowest = np.max((thick + h) / speed)
assert abs(slowest / time_flat - 1 - f_nonuniform) < 1e-9
oxide_nonuniform = np.max((speed * slowest - thick) / selectivity)


def foot_clear_depth(e, dx=0.25):
    """Flat-film depth etched when the wall foot clears; e = isotropic share.

    Height z obeys dz/dT = -(1 - e) - e*sqrt(1 + slope**2) at unit flat rate.
    """
    x = np.arange(dx / 2, t + 50, dx)
    z = np.where(x < t, h + np.sqrt(np.maximum(t**2 - x**2, 0)), t)
    dT, T = min(0.5, 0.9 * dx / e), 0.0
    while z[0] > 0:
        diff = np.diff(z) / dx
        from_left = np.maximum(np.concatenate(([0.0], diff)), 0)
        from_right = np.maximum(-np.concatenate((diff, [0.0])), 0)
        slope = np.maximum(from_left, from_right)
        z = np.maximum(z - dT * (1 - e + e * np.sqrt(1 + slope**2)), 0)
        T += dT
    return T


threshold = t / (t + h)
depth_small = foot_clear_depth(0.05)
depth_medium = foot_clear_depth(0.30)
depth_large = foot_clear_depth(0.50)
assert abs(depth_small / (t + h) - 1) < 0.01
assert abs(depth_medium / (t + h) - 1) < 0.01
# tolerance: the first-order scheme smears the moving vertical face
assert abs(depth_large / (t / 0.50) - 1) < 0.05
lateral_loss = 0.05 * (t + h)

# Ion angular spread: flux at the foot, without and with wall reflection.
ion_temperature, ion_energy = 0.1, 100.0
spread = np.sqrt(ion_temperature / (2 * ion_energy))
rng = np.random.default_rng(1)
n_ions, span, bin_width = 4_000_000, 60.0, 0.3
start = rng.uniform(0, span, n_ions)
landing = start + h * spread * rng.standard_normal(n_ions)
expected = n_ions * bin_width / span
flux_blocked = np.sum((landing > 0) & (landing < bin_width)) / expected
flux_reflected = np.sum(np.abs(landing) < bin_width) / expected
# tolerance: counting noise and the finite bin next to the wall
assert abs(flux_blocked - 0.5) < 0.04
assert abs(flux_reflected - 1.0) < 0.04
f_shadow = 2 * h / t

print(f"film thickness t = {t:.0f} nm, step height h = {h:.0f} nm")
print(f"etch rate = {rate_min:.0f} nm/min = {rate:.1f} nm/s")
print(f"film height at the wall t + h = {t + h:.0f} nm")
print(f"flat clearing time = {time_flat:.1f} s")
print(f"total time to clear the stringer = {time_total:.1f} s")
print(f"overetch time = {time_total - time_flat:.1f} s")
print(f"fractional overetch h/t = {f_full:.2f} = {100 * f_full:.0f} %")
x = np.arange(dx / 2, t + 50, dx)
columns = film_columns(t, h, x, dz)
print(f"same, counted from film cells = {columns.max() / columns[-1] - 1:.3f}")
print(f"largest error of normal-motion front = {front_error:.2f} nm")
print("stringer left after partial overetch (height at wall, width):")
for f in (0.0, 0.5, 1.0, 1.25, 1.4, 1.49):
    print(f"  f = {100 * f:.0f} %: height {h - f * t:.0f} nm, "
          f"width {ribbon_width(t, h, f):.1f} nm")
s_last = h - 1.49 * t
print(f"  sqrt(2 t s) at f = 149 %: {np.sqrt(2 * t * s_last):.1f} nm")
print(f"selectivity = {selectivity:.0f}, gate oxide = {gate_oxide:.1f} nm")
print(f"oxide loss h/S = {oxide_formula:.2f} nm (stepped {oxide_lost:.2f} nm)")
print(f"selectivity above which some oxide is left = {h / gate_oxide:.0f}")
print(f"nonuniformity: film +-{100 * a:.0f} %, rate +-{100 * b:.0f} %")
print(f"  overetch needed = {100 * f_nonuniform:.0f} %")
print(f"  largest oxide loss = {oxide_nonuniform:.2f} nm")
print(f"isotropic share that starts to help = {threshold:.2f}")
print("flat-film depth etched when the wall foot clears:")
print(f"  isotropic share 0.05: {depth_small:.0f} nm")
print(f"  isotropic share 0.30: {depth_medium:.0f} nm")
print(f"  isotropic share 0.50: {depth_large:.0f} nm"
      f" (formula {t / 0.50:.0f} nm)")
print(f"lateral loss of an exposed line side, share 0.05: "
      f"at most {lateral_loss:.0f} nm")
print(f"ion transverse temperature = {ion_temperature:.1f} eV, "
      f"ion energy = {ion_energy:.0f} eV")
print(f"rms ion angle across the wall = {np.degrees(np.arctan(spread)):.2f} degrees")
print(f"width of shadowed zone at the foot = {h * spread:.1f} nm")
print(f"relative flux at foot, no reflection = {flux_blocked:.2f}")
print(f"relative flux at foot, specular wall = {flux_reflected:.2f}")
print(f"overetch bound without reflection 2h/t = {100 * f_shadow:.0f} %")
print(f"oxide loss at that bound = {f_shadow * t / selectivity:.1f} nm")
print(f"film hidden by a wall re-entrant by 1 degree = "
      f"{h * np.tan(np.radians(1)):.1f} nm wide")
print("all assertions hold")
```

It prints:

```
film thickness t = 200 nm, step height h = 300 nm
etch rate = 240 nm/min = 4.0 nm/s
film height at the wall t + h = 500 nm
flat clearing time = 50.0 s
total time to clear the stringer = 125.0 s
overetch time = 75.0 s
fractional overetch h/t = 1.50 = 150 %
same, counted from film cells = 1.500
largest error of normal-motion front = 0.03 nm
stringer left after partial overetch (height at wall, width):
  f = 0 %: height 300 nm, width 200.0 nm
  f = 50 %: height 200 nm, width 200.0 nm
  f = 100 %: height 100 nm, width 173.2 nm
  f = 125 %: height 50 nm, width 132.3 nm
  f = 140 %: height 20 nm, width 87.2 nm
  f = 149 %: height 2 nm, width 28.2 nm
  sqrt(2 t s) at f = 149 %: 28.3 nm
selectivity = 100, gate oxide = 5.0 nm
oxide loss h/S = 3.00 nm (stepped 3.00 nm)
selectivity above which some oxide is left = 60
nonuniformity: film +-5 %, rate +-5 %
  overetch needed = 168 %
  largest oxide loss = 3.74 nm
isotropic share that starts to help = 0.40
flat-film depth etched when the wall foot clears:
  isotropic share 0.05: 500 nm
  isotropic share 0.30: 500 nm
  isotropic share 0.50: 405 nm (formula 400 nm)
lateral loss of an exposed line side, share 0.05: at most 25 nm
ion transverse temperature = 0.1 eV, ion energy = 100 eV
rms ion angle across the wall = 1.28 degrees
width of shadowed zone at the foot = 6.7 nm
relative flux at foot, no reflection = 0.51
relative flux at foot, specular wall = 1.00
overetch bound without reflection 2h/t = 300 %
oxide loss at that bound = 6.0 nm
film hidden by a wall re-entrant by 1 degree = 5.2 nm wide
all assertions hold
```
